# Magnetophonon resonance fields of gallium arsenide

## Problem

Electrons in lightly doped GaAs move in a magnetic field $B$ along $z$, and a weak current flows across the field. The conduction band is parabolic and isotropic with mass $m=0.067\,m_e$, and the longitudinal optical (LO) phonons all have energy $E_{LO}=36$ meV.

(a) At which fields does scattering by these phonons make the transverse resistance resonant? Show that the fields lie near $21/n$ tesla, with $n=1,2,3,\dots$

(b) Does the long range of the polar coupling displace the resonances?

(c) How far do level broadening, band curvature and polaron dressing move them at 150 K?

SI-based units are used. The electron charge is $-e$ with $e>0$, $k_B$ is Boltzmann's constant, $T$ is the temperature, and $k$ is a wavevector along $z$. The electrons are non-degenerate, and scattering conserves spin. A Zeeman energy that is the same for all orbital levels then cancels from every transition energy.

## First estimate by scaling

The field enters the orbital motion through the product $eB$. An electron confined to a length $l$ has a kinetic energy of order $\hbar^2/(ml^2)$, and the length set by the field is

$$l=\sqrt{\frac{\hbar}{eB}},\qquad\text{so that}\qquad \frac{\hbar^2}{ml^2}=\frac{\hbar eB}{m}.$$

A resonance is expected when this energy is comparable with the phonon energy:

$$B\sim C\,\frac{mE_{LO}}{e\hbar},$$

where $C$ is a pure number that scaling cannot supply. For the given mass $\hbar e/m=1.728$ meV/T, so with $C=1$

$$B\sim\frac{36\ \text{meV}}{1.728\ \text{meV/T}}\approx 21\ \text{T}.$$

The estimate does not say whether there is one resonance or a series. Equating the phonon energy to the zero-point energy $\hbar eB/2m$ would have been as natural a guess, and would have given 42 T. Fixing $C$ requires the levels and the transitions between them.

## Solution within the model

### Levels and orbit centres

Take $\mathbf A=(0,Bx,0)$. The kinetic momenta across the field are $\pi_x=p_x$ and $\pi_y=p_y+eBx$, with

$$[\pi_x,\pi_y]=eB[p_x,x]=-i\hbar eB.$$

Define $a=l(\pi_y+i\pi_x)/(\sqrt2\,\hbar)$. Then

$$[a,a^\dagger]=\frac{l^2}{2\hbar^2}\,2i[\pi_x,\pi_y]=\frac{l^2eB}{\hbar}=1,$$

$$a^\dagger a=\frac{l^2}{2\hbar^2}\left(\pi_x^2+\pi_y^2+i[\pi_y,\pi_x]\right)=\frac{l^2}{2\hbar^2}(\pi_x^2+\pi_y^2)-\frac12 .$$

With $\omega_c=eB/m$ and $\hbar^2/(ml^2)=\hbar\omega_c$, the energy is therefore

$$E=\left(N+\tfrac12\right)\hbar\omega_c+\varepsilon,\qquad \varepsilon=\frac{\hbar^2k^2}{2m},\quad N=0,1,2,\dots$$

The position splits into an orbit centre and a cyclotron part:

$$x=X+\frac{\pi_y}{eB},\qquad y=Y-\frac{\pi_x}{eB}.$$

Here $X=-p_y/eB$. Both $X$ and $Y$ commute with $\pi_x$ and $\pi_y$, and $[X,Y]=il^2$. The phonon factor $e^{i\mathbf q\cdot\mathbf r}$ contains $e^{iq_yY}$, for which

$$Xe^{iq_yY}=e^{iq_yY}(X-l^2q_y).$$

Absorbing a phonon thus moves the orbit centre by $-l^2q_y$. In a strong field these jumps carry the dissipative current.

### Energy conservation

When an electron absorbs a phonon and goes from $N$ to $N'=N+M$, its energy $\varepsilon$ along the field becomes

$$\varepsilon'=\varepsilon+\delta_M,\qquad \delta_M=E_{LO}-M\hbar\omega_c .$$

For one sign of $k$,

$$dk=\frac1\hbar\sqrt{\frac m2}\,\frac{d\varepsilon}{\sqrt\varepsilon},$$

so the initial and final densities of states diverge at $\varepsilon=0$ and $\varepsilon'=0$. Each divergence alone is integrable. At $\delta_M=0$ they coincide, and their product $1/\sqrt{\varepsilon\varepsilon'}$ becomes $1/\varepsilon$, whose integral diverges logarithmically. It remains to show that the polar matrix element does not vanish there.

### The polar matrix element

The cyclotron part of $e^{i\mathbf q\cdot\mathbf r}$ is $e^{\beta a^\dagger-\beta^*a}$, with

$$\beta=\frac{il(q_x-iq_y)}{\sqrt2},\qquad u\equiv|\beta|^2=\frac{l^2q_\perp^2}{2},\quad q_\perp^2=q_x^2+q_y^2 .$$

Since $[a,a^\dagger]=1$, this operator equals $e^{-u/2}e^{\beta a^\dagger}e^{-\beta^*a}$. Let the second exponential lower $N$ by $j$ steps and the first raise the result by $M+j$ steps. For $M\ge0$ the matrix element is

$$F=e^{-u/2}\sum_{j=0}^{N}\frac{(-\beta^*)^j\beta^{M+j}}{j!(M+j)!}\frac{\sqrt{N!N'!}}{(N-j)!}
=e^{-u/2}\beta^M\sqrt{\frac{N!}{N'!}}\,L_N^M(u),$$

$$L_N^M(u)=\sum_{j=0}^{N}\frac{(-u)^j(N+M)!}{j!(M+j)!(N-j)!}.$$

For downward jumps $|F|^2$ follows by exchanging $N$ and $N'$. The orbit-centre factor has modulus one.

The integral of $|F|^2$ over $u$ will be needed. Leibniz's rule for repeated derivatives gives

$$u^Me^{-u}L_N^M=\frac1{N!}\frac{d^N}{du^N}\left(u^{N+M}e^{-u}\right).$$

Substitute this for one factor $L_N^M$ and integrate by parts $N$ times. The boundary terms vanish. The highest term of $L_N^M$ is $(-u)^N/N!$, so its $N$th derivative is $(-1)^N$, which cancels the sign from the integrations. Hence

$$\int_0^\infty|F|^2du=\frac{N!}{(N+M)!}\,\frac1{N!}\int_0^\infty u^{N+M}e^{-u}du=1 .$$

### Diffusion of orbit centres

Write the squared polar coupling as $K/(Vq^2)$, with crystal volume $V$ and a constant $K$. Let $N_0$ be the phonon occupation. The diffusion constant is half the mean of jump rate times squared displacement. In thermal equilibrium every absorption is balanced by the reverse emission, with the same squared displacement, so emission doubles the absorption part. With the golden rule,

$$D=\left\langle\sum_{N'}\int\!\frac{V\,d^3q}{(2\pi)^3}\,\frac{2\pi}{\hbar}\frac{KN_0}{Vq^2}\,|F|^2\,l^4q_y^2\,\delta(\varepsilon'-\varepsilon-\delta_M)\right\rangle .$$

The brackets denote the thermal average over initial states. Averaging over directions in the plane replaces $q_y^2$ by $q_\perp^2/2$, and $d^2q_\perp=(2\pi/l^2)\,du$. With $s=l^2q_z^2/2$,

$$\frac{q_\perp^2}{q^2}=\frac{u}{u+s},\qquad w(s)=\int_0^\infty|F|^2\frac{u}{u+s}\,du,$$

$$D=\frac{KN_0l^2}{4\pi\hbar}\left\langle\sum_{N'}\int dk'\,w(s)\,\delta(\varepsilon'-\varepsilon-\delta_M)\right\rangle .$$

At the common threshold $k=k'=0$, so $q_z=k'-k=0$ and the weight is $w(0)=1$. The factor $1/q^2$ is compensated by the squared displacement. This answers (b): at sharp levels the polar coupling does not displace the singularity.

### The logarithm

The average over $k$ has the normalization $Z=\int dk\,e^{-\varepsilon/k_BT}=\sqrt{2\pi mk_BT}/\hbar$. The wavevectors $k$ and $k'$ have four sign combinations, two with equal and two with opposite signs. These give

$$s_\mp=\frac{l^2(|k'|\mp|k|)^2}{2}=\frac{(\sqrt{\varepsilon'}\mp\sqrt\varepsilon)^2}{\hbar\omega_c}.$$

The two density-of-states factors multiply to $m/2\hbar^2$, and the pairs of signs supply a factor 2. Each pair of levels thus contributes $(2m/\hbar^2Z)\,J$ to the average, apart from the population of the initial level, where

$$J=\frac12\int\frac{d\varepsilon}{\sqrt{\varepsilon\varepsilon'}}\,e^{-\varepsilon/k_BT}\,[w(s_-)+w(s_+)] .$$

Write $\delta$ for $\delta_M$. Set the smaller of $\varepsilon,\varepsilon'$ equal to $|\delta|\sinh^2t$; the larger is then $|\delta|\cosh^2t$. This gives $d\varepsilon/\sqrt{\varepsilon\varepsilon'}=2\,dt$ and $s_\mp=|\delta|e^{\mp2t}/\hbar\omega_c$. The two weights can be joined into one integral over all real $t$:

$$J=e^{-\max(0,-\delta)/k_BT}\int_{-\infty}^{\infty}dt\;e^{-|\delta|\sinh^2t/k_BT}\;w\!\left(\frac{|\delta|e^{2t}}{\hbar\omega_c}\right).$$

The prefactor expresses that for $\delta<0$ the electron must start with at least the energy $|\delta|$ along the field.

Now let $\delta\to0$. For $t<0$ the argument of $w$ tends to zero, so $w\to1$, and the exponential ends the integral near $e^{2|t|}\sim4k_BT/|\delta|$. This half gives $\frac12\ln(1/|\delta|)$ plus a constant. For $t>0$ put $v=|\delta|e^{2t}$, so that $dt=dv/2v$. The half-integral approaches

$$\int_{|\delta|}\frac{dv}{2v}\,e^{-v/4k_BT}\,w\!\left(\frac{v}{\hbar\omega_c}\right)=\frac12\ln\frac1{|\delta|}+\text{constant}.$$

The remainder is finite because, for $M\ge1$, $|F|^2$ vanishes at least as fast as $u$ at small $u$, which makes $1-w(s)$ proportional to $s$ at small $s$. The energies in the logarithms are measured in any fixed unit, which affects only the constant. Adding the halves,

$$J=\ln\frac1{|\delta|}+\text{constant}.$$

The coefficient is one for every initial level and on both sides of resonance. The populations $(1-x)x^N$, with $x=e^{-\hbar\omega_c/k_BT}$, sum to one, so the thermal average also has coefficient one.

### From diffusion to resistance

For electron density $n_e$, the Einstein relation gives $\sigma_{xx}=n_ee^2D/k_BT$. When the mobility $\mu$ satisfies $\mu B\gg1$, the Hall conductivity has magnitude $n_ee/B$ and exceeds $\sigma_{xx}$. Inverting the conductivity tensor,

$$\rho_{xx}=\frac{\sigma_{xx}}{\sigma_{xx}^2+\sigma_{xy}^2}\approx\frac{\sigma_{xx}B^2}{(n_ee)^2}=\frac{B^2D}{n_ek_BT}.$$

At fixed density and temperature, a logarithmic peak in $D$ is therefore a peak in the resistance. It occurs at $\delta_n=0$, that is $n\hbar\omega_c=E_{LO}$:

$$\boxed{B_n=\frac{mE_{LO}}{ne\hbar}},\qquad n=1,2,3,\dots$$

Because $1/B_n=n\,e\hbar/(mE_{LO})$, the resonances are equally spaced in $1/B$. Other scattering processes add a background to the resistance.

### Numbers

For $n=1$, $B_1=36/1.7279=20.835$ T. The others follow on division by $n$.

| $n$ | $B_n$ (T) | $21/n$ (T) |
|---:|---:|---:|
| 1 | 20.835 | 21.000 |
| 2 | 10.417 | 10.500 |
| 3 | 6.945 | 7.000 |
| 4 | 5.209 | 5.250 |
| 5 | 4.167 | 4.200 |
| 6 | 3.472 | 3.500 |

Every field is 0.8 % below $21/n$, which proves the statement in (a) for this model. The extra digits serve the comparison; the model does not predict a real sample to a millitesla. The step in $1/B$ is 0.0480 T$^{-1}$.

Two tests support the result. Diagonalizing the Landau Hamiltonian on a spatial grid at the six fields gives gaps $E_n-E_0$ between 35.999 and 36.000 meV. The second test sums the jumps with the full polar weight at 150 K, for $N\le9$ and $N'\le18$. Moving $E_{LO}/\hbar\omega_c$ from $10^{-5}$ to $10^{-6}$ away from $n=1,2,3$ raises the sum by 2.3023 to 2.3027, on either side, against the predicted $\ln10=2.3026$. The same step near $n+\frac12$ changes it by about $-10^{-5}$, so there is no singularity midway.

## Comparison with the estimate

Scaling found the correct combination $mE_{LO}/(e\hbar)$ and, with the guess $C=1$, the first field. The solution replaces $C$ by $1/n$. The zero-point energy cancels between initial and final states, which rules out the alternative of 42 T. At $n=1$ the magnetic length is 5.62 nm, the length at which the scaling energy equals 36 meV.

The temperature could have entered $C$ through $k_BT/E_{LO}$. For sharp levels it does not: it changes the strength of the peaks, not the position of the singularity. At 150 K, $k_BT=12.93$ meV and the phonon occupation is 0.066. On cooling, $N_0$ falls as $e^{-E_{LO}/k_BT}$ and the resonant contribution fades.

## What moves the resonances

### Finite lifetime

A mobility of 30000 cm$^2$/Vs, or 3 m$^2$/Vs, corresponds to a lifetime $\tau=m\mu/e=1.14$ ps and an energy width $\hbar/\tau=0.576$ meV. Taking the mobility lifetime for the level lifetime is an assumption. To estimate the rounding, the mismatch is averaged over a Gaussian with this standard deviation, and all polar weights are set to $w=1$. The first three resistance maxima then lie at 20.836, 10.418 and 6.946 T, displaced by at most about 0.01 % from the sharp-level fields. This small displacement belongs to the stated model; a steep background from other scattering could add to it.

Broadening limits how many peaks can be seen. An oscillation $\cos(2\pi\delta/\hbar\omega_c)$, averaged over a Gaussian of standard deviation $\Gamma$, is multiplied by $\exp[-2\pi^2\Gamma^2/(\hbar\omega_c)^2]$. With $\Gamma=0.576$ meV and $\hbar\omega_c=36/n$ meV, this factor is about 0.60 at $n=10$ and 0.13 at $n=20$. These values depend on the line shape: a Lorentzian of half-width $\Gamma$ gives $\exp(-2\pi\Gamma/\hbar\omega_c)$, which is 0.37 and 0.13. The high-$n$ end of the series is therefore washed out first.

### Band curvature

Let $r=m/m_e$ and $\gamma=\hbar^2k^2/2m$, with $k$ here the full wavevector. In a two-band model with gap $E_g$, both bands contain the free-electron energy $r\gamma$. Their coupling adds an energy $G$ to the conduction band, with $G(G+E_g)=E_g(1-r)\gamma$. To second order in $\gamma$,

$$G=(1-r)\gamma-\frac{(1-r)^2\gamma^2}{E_g},\qquad E=r\gamma+G=\gamma-a\gamma^2,\qquad a=\frac{(1-r)^2}{E_g}.$$

To the same order $E(1+aE)=\gamma$. In the field, at $k_z=0$, replace $\gamma$ by $(N+\frac12)\hbar\omega_c$, with $m$ now the band-edge mass; spin terms are neglected. For a transition from $N=0$ to $N=n$,

$$E_0(1+aE_0)=\tfrac12\hbar\omega_c,$$
$$(E_0+E_{LO})[1+a(E_0+E_{LO})]=\left(n+\tfrac12\right)\hbar\omega_c .$$

Subtracting the first from the second gives

$$E_{LO}[1+a(E_{LO}+2E_0)]=n\hbar\omega_c,$$

so the corrected field is

$$B_n'=B_n[1+a(E_{LO}+2E_0)].$$

With $E_g=1.42$ eV, $a=0.613$ eV$^{-1}$. Including the split-off valence band, about 0.34 eV below the upper one, would lower $a$ to about 0.58 eV$^{-1}$ and make the shift depend on spin: the first field would rise by 4.0 % or 4.4 % instead of the 4.5 % found below, and by 3.9 % or 4.2 % if the gap is also given its 150 K value of about 1.485 eV. More distant bands are also left out, so the shifts below are those of the two-band model. For transitions from $N=0$ the first field rises by 4.5 % to 21.77 T and the fourth by 2.8 % to 5.35 T. For large $n$, $E_0\to0$ and the shift of these transitions tends to $aE_{LO}=2.2$ %. The corrected series is thus not quite periodic in $1/B$.

Transitions from $N>0$ have $E_N$ in place of $E_0$ and lie at still higher fields. At 150 K they both broaden the peaks and move their maxima, most noticeably at large $n$, where many levels are occupied. The mean of $E_N$ then approaches $k_BT$, and the mean shift approaches $a(E_{LO}+2k_BT)=3.8$ %. With thermal populations, the level width used above and $w=1$, the maxima lie about 4.6 % above $B_1$ and 3.5 % above $B_4$.

### Polaron mass

An electron also emits and reabsorbs virtual phonons. Measure energy in $E_{LO}$ and wavevector in $\sqrt{2mE_{LO}}/\hbar$. The squared coupling is then $4\pi\alpha/(Vq^2)$, with

$$\alpha=\frac{e^2}{4\pi\epsilon_0\hbar}\sqrt{\frac{m}{2E_{LO}}}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right).$$

At zero field, the second-order energy of an electron with wavevector $p$ is

$$\Delta E=-\frac\alpha\pi\int_0^\infty dq\int_{-1}^{1}\frac{d\eta}{1+q^2-2pq\eta}.$$

Here $\eta$ is the cosine of the angle between the wavevectors. Expanding to order $p^2$ and integrating over $\eta$,

$$\Delta E=-\frac\alpha\pi\int_0^\infty dq\left[\frac2{1+q^2}+\frac{8p^2q^2}{3(1+q^2)^3}\right]=-\alpha\left(1+\frac{p^2}{6}\right),$$

because the two integrals over $q$, without their prefactors, are $\pi/2$ and $\pi/16$. The kinetic energy $p^2$ becomes $p^2(1-\alpha/6)$, so the mass rises to $m/(1-\alpha/6)$. For dielectric constants $\epsilon_\infty=10.9$ and $\epsilon_s=12.9$, $\alpha=0.072$ and the increase is 1.2 % at zero temperature. Thermal phonons multiply this emission term by $1+N_0$, which gives 1.3 % at 150 K; the absorption term, taken as a principal value, does not change the mass at this order. With both mass corrections the first field is about 22 T.

This is a low-energy, weak-coupling estimate, whereas the final state of a resonant transition lies more than $E_{LO}$ above the band edge, where $p>1$. There the integral for $\Delta E$, taken as a principal value, gives $-\pi\alpha/(2p)$; for $p<1$ it gives $-\alpha\arcsin(p)/p$. For a transition from $N=0$ to $N=n$, inserting $p^2=1/(2n)$ for the initial state and $p^2=1+1/(2n)$ for the final state raises the field at 150 K by 1.3 % at $n=1$, but by 3.5 % at $n=4$. Using this zero-field energy for Landau levels is itself only a rough guide. At resonance, a state without a phonon is degenerate with a lower Landau state plus one phonon, and their mutual repulsion is not included. If 0.067 is already the dressed low-energy mass, the low-energy mass correction must not be applied again.

## The real material

The mobility, an electron density of $10^{15}$ cm$^{-3}$, the gap, the dielectric constants and a lattice constant of 0.565 nm are rough typical values for pure GaAs; the gap is a room-temperature value. The lowest electron states are about 0.2 % occupied at $n=1$, so the non-degenerate treatment holds. The inverse magnetic length is 1.6 % of $2\pi$ divided by the lattice constant, which supports using the long-wavelength phonon energy. Since $\mu B$ is 62.5 at $n=1$ and 10.4 at $n=6$, the terms of relative order $1/(\mu B)^2$ dropped from $\rho_{xx}$ are about 1 % or less. In a sample with a tenth of this mobility, $\mu B$ would be near 1 at $n=6$, and the strong-field formula would fail there. Of the effects sized here, band curvature moves the first field most; at larger $n$ the polaron shift may be as large or larger. Both corrections raise the fields. Taken together, these rough estimates put the maxima about 5 % above $21/n$ tesla at $n=1$ and about 6 to 7 % above it for $n=4$ to 10, when 0.067 is the band-edge mass. The rule $21/n$ is therefore a low-side guide for small $n$; near $n=10$ the shift exceeds half the spacing of the peaks, and the rule can no longer be used to assign $n$. The numerical output follows.

## Computed values

```
effective mass = 0.067 m_e; LO energy = 36.0 meV
temperature = 150 K; kT = 12.93 meV
mobility = 30000 cm2/Vs; density = 1.0e+15 cm^-3
gap = 1.42 eV; lattice constant = 0.565 nm
dielectric constants: high-frequency 10.9, static 12.9
Landau spacing per tesla = 1.7279 meV/T
n=1: B_n = 20.835 T; 21/n = 21.000 T; grid gap E_n-E_0 = 36.000 meV
n=2: B_n = 10.417 T; 21/n = 10.500 T; grid gap E_n-E_0 = 35.999 meV
n=3: B_n = 6.945 T; 21/n = 7.000 T; grid gap E_n-E_0 = 35.999 meV
n=4: B_n = 5.209 T; 21/n = 5.250 T; grid gap E_n-E_0 = 35.999 meV
n=5: B_n = 4.167 T; 21/n = 4.200 T; grid gap E_n-E_0 = 35.999 meV
n=6: B_n = 3.472 T; 21/n = 3.500 T; grid gap E_n-E_0 = 35.999 meV
step in 1/B = 0.04800 1/T
ln(10) = 2.3026
n=1: rise per decade, E_LO/hwc above n: 2.3024, below n: 2.3027; same step at n+1/2: -9.7e-06
n=2: rise per decade, E_LO/hwc above n: 2.3025, below n: 2.3027; same step at n+1/2: -1.2e-05
n=3: rise per decade, E_LO/hwc above n: 2.3023, below n: 2.3024; same step at n+1/2: -1.3e-05
lifetime = 1.143 ps; hbar/lifetime = 0.576 meV
n=1: rounded maximum = 20.836 T; shift = 0.00 %
n=2: rounded maximum = 10.418 T; shift = 0.01 %
n=3: rounded maximum = 6.946 T; shift = 0.01 %
non-parabolicity a = 0.613 1/eV
n=1: non-parabolic field = 21.770 T; shift = 4.49 %
n=2: non-parabolic field = 10.765 T; shift = 3.34 %
n=3: non-parabolic field = 7.151 T; shift = 2.96 %
n=4: non-parabolic field = 5.353 T; shift = 2.77 %
Froehlich coupling = 0.0716; polaron mass increase = 1.21 %
n=1 field with both mass corrections = 22.03 T
mobility times B: n=1 62.5, n=6 10.4
phonon occupation = 0.0658
lowest electron-state occupation at n=1 = 0.00219
magnetic length at n=1 = 5.62 nm
phonon wavevector 1/l over 2pi/a_lattice = 0.0160
```
